# Diamagnetic Rise of a Fang-Howard Subband in an In-Plane Magnetic Field, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: perturbation theory about the shifted band minimum

### Definitions and conventions

The semiconductor fills $z>0$, and $z$ is the depth below an impenetrable interface at $z=0$. An electron has charge $-e$ with $e>0$. A potential energy $V(z)$ confines it near the interface, and it moves freely in the $x$ and $y$ directions. Its effective mass is $m_z$ along the normal and $m_x$ along $x$; the principal axes of the valley lie along $x$, $y$ and $z$, so that the kinetic energy contains no products such as $p_xp_z$. A uniform magnetic field of strength $B$ points along $y$, in the plane of the layer. Spin is left out of the derivation, and its energy is compared with the result at the end.

Angle brackets denote an average over the normalised envelope function $\psi(z)$ of the lowest subband without field. The variance of position is

$$\mathrm{Var}(z)=\langle (z-\bar z)^2\rangle=\langle z^2\rangle-\bar z^2,\qquad \bar z=\langle z\rangle .$$

The second form follows from expanding the square: $\langle z^2\rangle-2\bar z\langle z\rangle+\bar z^2=\langle z^2\rangle-\bar z^2$.

The Fang-Howard function is

$$\psi(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad z>0,$$

with one parameter $b>0$, an inverse length. It vanishes at the interface and has no other zero. Two abbreviations are used throughout:

$$C=\frac{e^2B^2}{2m_x},\qquad \ell=\sqrt{\frac{\hbar}{eB}},\qquad\text{so that}\qquad C=\frac{\hbar^2}{2m_x\ell^4}.$$

The length $\ell$ is the magnetic length. The result to be derived is that, for fixed $V(z)$ and to order $B^2$, the minimum of the subband rises by

$$D=C\,\mathrm{Var}(z)=\frac{e^2B^2}{2m_x}\,\frac{3}{b^2}.$$

The first equality holds for any confining potential with a bound lowest subband. The second holds when the envelope is the Fang-Howard function.

### The Hamiltonian in the field

A vector potential that gives the field is $\mathbf A=(Bz,0,0)$, because the $y$ component of its curl is $\partial_zA_x-\partial_xA_z=B$ and the other components vanish. For charge $-e$ the momentum $\mathbf p$ in the kinetic energy becomes $\mathbf p+e\mathbf A$. The Hamiltonian does not contain $x$, so $p_x$ keeps a definite value $\hbar k$. The motion along $y$ adds a separate kinetic energy, which is smallest at zero momentum along $y$ and is dropped. What remains is a one-dimensional problem for each $k$:

$$H_k=\frac{p_z^2}{2m_z}+V(z)+\frac{(\hbar k+eBz)^2}{2m_x}.$$

The field has coupled the in-plane motion to the depth. An electron with given $k$ has the velocity $(\hbar k+eBz)/m_x$ along $x$, which depends on where it sits in the layer.

The value of $k$ by itself has no physical meaning here. If the vector potential is changed to $A_x=B(z-z_0)$, the field is the same, but every $k$ is relabelled by the constant $eBz_0/\hbar$. A statement about the subband energy must not depend on such a relabelling. The minimum over $k$ does not, and it is the quantity treated here.

### Centring the quadratic term

Define a wave number measured from the expected minimum,

$$q=k+\frac{eB\bar z}{\hbar}.$$

Then $\hbar k+eBz=\hbar q+eB(z-\bar z)$, and squaring gives

$$\frac{(\hbar k+eBz)^2}{2m_x}=\frac{\hbar^2q^2}{2m_x}+\frac{\hbar q\,eB}{m_x}(z-\bar z)+C\,(z-\bar z)^2 .$$

The first term is a number. The second, linear in $z-\bar z$, acts like a uniform force along $z$ whose strength is proportional to $q$. The third adds a parabolic confinement centred on the mean position of the electron.

### First order

Let $E_0$ be the energy of the lowest state of $p_z^2/2m_z+V(z)$. The first-order change of an energy is the average of the perturbation over the unperturbed state. The linear term averages to zero, since $\langle z-\bar z\rangle=0$. The quadratic term averages to $C\,\mathrm{Var}(z)$. Hence

$$E(q)\simeq E_0+\frac{\hbar^2q^2}{2m_x}+C\,\mathrm{Var}(z).$$

At this order the minimum is at $q=0$, that is at $k=-eB\bar z/\hbar$, and it lies higher than without field by $D=C\,\mathrm{Var}(z)$.

The same expression shows what happens at a fixed $k$. At $k=0$ one has $q=eB\bar z/\hbar$, and the energy has risen by $C\bar z^2+C\,\mathrm{Var}(z)=C\langle z^2\rangle$. The part $C\bar z^2$ is the energy of a state that no longer lies at the minimum. It changes if the origin of $z$ in the vector potential is moved, whereas $D$ does not.

### Second order: a heavier mass, and an unchanged minimum

The quadratic term is already of order $B^2$, but the linear term is of order $B$. Its second-order effect must therefore be examined before the result can be called correct to order $B^2$.

Let $E_n$ be the energies of the higher states of motion along $z$ and $z_{n0}$ the matrix elements of $z$ between them and the lowest state. The constant $\bar z$ does not contribute to $z_{n0}$, because different states are orthogonal. The linear term lowers the energy by

$$\left(\frac{\hbar q\,eB}{m_x}\right)^2S,\qquad S=\sum_{n\ne0}\frac{|z_{n0}|^2}{E_n-E_0}>0 .$$

This is of order $B^2$, but it is also proportional to $q^2$ and can be combined with the kinetic energy:

$$\frac{\hbar^2q^2}{2m_x}-\frac{\hbar^2q^2e^2B^2}{m_x^2}S=\frac{\hbar^2q^2}{2m_x}(1-\delta),\qquad \delta=\frac{2e^2B^2S}{m_x}.$$

The band becomes flatter along $x$, which means a heavier mass in that direction. At $q=0$ there is no effect.

Two further contributions must be placed. The linear and quadratic terms acting together in second order give an energy proportional to $qB^3$. This moves the minimum to a $q$ of order $B^3$. A parabola whose minimum is displaced by a small linear term $aq$ is lowered by an amount proportional to $a^2$, here of order $B^6$. The quadratic term acting twice gives an energy of order $B^4$. The minimum is therefore

$$E_{\min}(B)=E_0+C\,\mathrm{Var}(z)+O(B^4).$$

### The variance of the Fang-Howard function

All averages needed come from one integral,

$$I_n=\int_0^\infty z^ne^{-bz}\,dz=\frac{n!}{b^{n+1}} .$$

For $n=0$ it is $1/b$. For $n\ge1$, integration by parts gives $I_n=(n/b)I_{n-1}$, because the boundary terms vanish at both ends; repeating this $n$ times gives the factorial. The density is $\psi^2=(b^3/2)z^2e^{-bz}$, so

$$\langle z^n\rangle=\frac{b^3}{2}\,\frac{(n+2)!}{b^{n+3}}=\frac{(n+2)!}{2\,b^n}.$$

For $n=0$ this is 1, which confirms the normalisation. For $n=1$ and $n=2$,

$$\bar z=\frac{3}{b},\qquad\langle z^2\rangle=\frac{12}{b^2},\qquad \mathrm{Var}(z)=\frac{12}{b^2}-\frac{9}{b^2}=\frac{3}{b^2}.$$

Inserting the variance in $C\,\mathrm{Var}(z)$ gives

$$D=\frac{3e^2B^2}{2m_xb^2}.$$

Since $\langle z^2\rangle$ is four times the variance, the rise at fixed $k=0$ in the present gauge would be $4D$ to order $B^2$. A narrow layer, with large $b$, has a small diamagnetic energy; in the limit of a layer without thickness an in-plane field has no orbital effect at all. In the opposite limit $b\to0$ the formula grows without bound, but there the layer is wider than the magnetic length and the expansion in $B$ no longer applies.

### The parameter b in an inversion layer

In a silicon inversion layer $b$ is set by the charges. Let $N_s$ be the number of inversion electrons per area, $N_d$ the number of depletion charges per area, and $\varepsilon$ the permittivity of silicon. All electrons are taken to be in one subband with one common envelope, and they interact through their average charge only (the Hartree approximation). The value of $b$ minimises the total energy per electron. The kinetic energy of the motion along the layer does not depend on $b$ and is left out of this total; three parts remain.

The kinetic energy along $z$ is $(\hbar^2/2m_z)\int\psi'^2dz$. With $u=bz$,

$$\int_0^\infty\psi'^2dz=\frac{b^2}{2}\int_0^\infty\left(1-u+\frac{u^2}{4}\right)e^{-u}du=\frac{b^2}{2}\left(1-1+\frac12\right)=\frac{b^2}{4},$$

so this part is $\hbar^2b^2/8m_z$.

The gate carries the charge opposite to that of the semiconductor, so the electric field vanishes below the depletion layer. By Gauss's law the field at any depth is then set by the charge that lies deeper. The depletion charge lies mostly far deeper than the electrons. It therefore produces a nearly constant force towards the interface, with potential energy $e^2N_dz/\varepsilon$. Its average is $3e^2N_d/(\varepsilon b)$.

The other electrons produce at depth $z$ a force towards the interface proportional to the fraction $Q$ of the layer that lies deeper than $z$. By Gauss's law the slope of the potential energy is $e^2N_sQ/\varepsilon$. For the Fang-Howard density, integrating $\tfrac12u^2e^{-u}$ from $u$ to infinity by parts gives

$$Q(u)=e^{-u}\left(1+u+\frac{u^2}{2}\right).$$

The average potential energy is the density times the integral of the slope from 0 to $z$. Exchanging the order of integration turns the density into a second factor $Q$:

$$\langle V_s\rangle=\frac{e^2N_s}{\varepsilon b}\int_0^\infty Q^2du=\frac{e^2N_s}{\varepsilon b}\int_0^\infty\left(1+2u+2u^2+u^3+\frac{u^4}{4}\right)e^{-2u}du .$$

With $\int_0^\infty u^ne^{-2u}du=n!/2^{n+1}$ the five terms are $\tfrac12,\tfrac12,\tfrac12,\tfrac38,\tfrac3{16}$, whose sum is $\tfrac{33}{16}$. In the total energy each pair of electrons must be counted once, so half of this enters:

$$E_{\rm tot}(b)=\frac{\hbar^2b^2}{8m_z}+\frac{3e^2N_d}{\varepsilon b}+\frac{33}{32}\frac{e^2N_s}{\varepsilon b}
=\frac{\hbar^2b^2}{8m_z}+\frac{3e^2N^*}{\varepsilon b},\qquad N^*=N_d+\frac{11}{32}N_s .$$

Setting the derivative $\hbar^2b/4m_z-3e^2N^*/(\varepsilon b^2)$ to zero gives

$$b^3=\frac{12\,m_ze^2N^*}{\varepsilon\hbar^2}.$$

More charge pulls the electrons closer to the interface. The variance, and with it $D$, falls as $(N^*)^{-2/3}$.

### Worked example

Take a (100) silicon surface under SiO₂, with $m_z=0.916$ and $m_x=0.19$ free-electron masses, relative permittivity 11.7, $N_s=10^{12}$ cm⁻², $N_d=2\times10^{11}$ cm⁻² and $B=10$ T. The effective charge density is

$$N^*=2\times10^{11}+\tfrac{11}{32}\times10^{12}=5.44\times10^{11}\ \text{cm}^{-2}.$$

The formula for $b$ then gives $b=1.067$ nm⁻¹. The mean depth is $3/b=2.81$ nm, the variance $3/b^2=2.64$ nm², and the root-mean-square spread 1.62 nm. The magnetic length is 8.11 nm, five times the spread, so the field is weak on the scale of the layer. With $C=0.0463$ meV/nm²,

$$D=0.0463\times2.64\ \text{meV}=0.122\ \text{meV}\quad(1.96\times10^{-23}\ \text{J}).$$

The minimum moves to $k=-\bar z/\ell^2=-2.81/(8.11)^2=-0.0427$ nm⁻¹.

## Second derivation: the response of the energy to the field

### Symbols and results taken over

The field $B$ lies along $y$, the depth is $z$, and $H_k=p_z^2/2m_z+V(z)+(\hbar k+eBz)^2/2m_x$ is the Hamiltonian for wave number $k$ along $x$. The abbreviations are $C=e^2B^2/2m_x=\hbar^2/(2m_x\ell^4)$ and $\ell^2=\hbar/eB$. The Fang-Howard density is $(b^3/2)z^2e^{-bz}$, with $\langle z^n\rangle=(n+2)!/(2b^n)$. The first half found the rise $D=C\,\mathrm{Var}(z)=3C/b^2$. For an inversion layer it found $E_{\rm tot}=\hbar^2b^2/8m_z+3e^2N^*/(\varepsilon b)$ with $N^*=N_d+11N_s/32$, where the mutual repulsion contributes $(33/32)e^2N_s/(\varepsilon b)$, and $b^3=12m_ze^2N^*/(\varepsilon\hbar^2)$. The second derivation of $D$ uses neither the expansion about the minimum nor the moments; the moments are needed only for the size of the $B^4$ term.

Perturbation theory has shown that, for fixed $V(z)$ and to order $B^2$, the subband minimum rises by $D=C\,\mathrm{Var}(z)$, which is $3C/b^2$ for the Fang-Howard function. What remains is to derive $D$ a second way, from the slope of the energy with field, and to examine the $B^4$ term, the readjustment of the layer's charge and the other energies in the real silicon layer.
